# Growth rate of an anodic alumina film from its current density

**Question**

I have to find how fast an anodic alumina film thickens at a current density of 1 mA/cm², given a film density of 3.1 g/cm³ and complete current efficiency. The hint says to use six electrons per Al₂O₃.

I know Faraday's law, but I'm stuck on three points. First, an aluminium atom gives up three electrons, so why six? If I put three in the formula, my rate doubles. Second, I've read that both aluminium and oxygen ions move through the film. Shouldn't the answer depend on which of them carries the current? Third, the metal is being eaten away while the oxide grows, so is the rate I calculate the speed at which the surface moves outward? I'd also like to know when the assumption of complete efficiency can be trusted.

**Answer**

Take a flat, compact film without pores, and let the current density \(j\) refer to the true area of the surface. Complete current efficiency means that all the charge makes oxide and that this oxide stays on the metal. No electrons leak through the film to evolve oxygen, no oxide dissolves, and no aluminium ions escape into the bath. The problem is then a conversion from charge to moles, from moles to mass, and from mass to thickness.

**Why six electrons**

Write the reaction with unknown coefficients for one formula unit of oxide:

\[
a\,\mathrm{Al} + b\,\mathrm{H_2O} \rightarrow \mathrm{Al_2O_3} + c\,\mathrm{H^+} + d\,\mathrm{e^-}.
\]

Aluminium balances if \(a=2\), and oxygen if \(b=3\). Hydrogen requires \(c=2b=6\). The left side is neutral, so the charge on the right must vanish: \(c-d=0\), hence \(d=6\). The reaction is

\[
2\,\mathrm{Al} + 3\,\mathrm{H_2O} \rightarrow \mathrm{Al_2O_3} + 6\,\mathrm{H^+} + 6\,\mathrm{e^-}.
\]

Your three electrons per aluminium atom are correct, but the formula unit contains two such atoms. You may use three electrons if you also use the mass of oxide that belongs to one aluminium atom, which is half the molar mass of Al₂O₃. The two halves cancel and the rate is unchanged. Your factor of two came from pairing the electrons of one atom with the mass of two.

**From charge to thickness**

In a time \(t\) at constant current density, the charge passed per unit area is \(jt\). One mole of electrons carries the charge \(F\), the Faraday constant, so one mole of oxide needs \(6F\). The amount of oxide per unit area is

\[
n=\frac{jt}{6F}.
\]

With the molar mass \(M\) of Al₂O₃, the mass per unit area is \(nM\). A uniform layer of thickness \(h\) and density \(\rho\) has mass \(\rho h\) per unit area. Equating the two gives

\[
\rho h=\frac{jtM}{6F}
\quad\Rightarrow\quad
h=\frac{jtM}{6F\rho}.
\]

Everything except \(t\) is constant, so differentiation gives

\[
\frac{dh}{dt}=\frac{jM}{6F\rho}.
\]

The units confirm the arrangement of the factors, since an ampere is a coulomb per second:

\[
\frac{(\mathrm{C\,s^{-1}\,cm^{-2}})(\mathrm{g\,mol^{-1}})}
{(\mathrm{C\,mol^{-1}})(\mathrm{g\,cm^{-3}})}
=\mathrm{cm\,s^{-1}}.
\]

The density must be that of the film. Anodic alumina is usually amorphous and less dense than crystalline corundum, so the density of corundum would give too small a thickness.

**The numbers**

The molar mass is \(M=2(26.98)+3(16.00)=101.96\) g/mol. With \(j=1.0\times10^{-3}\) A/cm²,

\[
\frac{dh}{dt}
=\frac{(1.0\times10^{-3})(101.96)}{6(96485.3)(3.1)}\ \mathrm{cm/s}
=5.681\times10^{-8}\ \mathrm{cm/s}.
\]

One centimetre is \(10^7\) nm, so

\[
\boxed{\frac{dh}{dt}\approx0.57\ \mathrm{nm/s}}
\]

or about 34 nm/min. The density is given to two figures, and the answer deserves no more. I keep extra digits below so that the arithmetic can be followed.

It helps to go through one minute of growth in stages. The charge is \((1.0\times10^{-3})(60)=0.060\) C/cm². Division by \(6F\) gives \(1.0364\times10^{-7}\) mol/cm² of oxide, and multiplication by \(M\) gives 10.567 µg/cm². Division by the density gives \(3.409\times10^{-6}\) cm, which is 34.09 nm.

**Does it matter which ion moves?**

At complete efficiency it does not. Suppose that Al³⁺ ions moving outward carry a fraction \(\tau\) of the current, and O²⁻ ions moving inward carry the rest. Let \(N\) elementary charges cross the film. The numbers of ions that cross are

\[
N_{\mathrm{Al}}=\frac{\tau N}{3},
\qquad
N_{\mathrm{O}}=\frac{(1-\tau)N}{2}.
\]

Aluminium ions form oxide at the outer face, where they meet oxygen from water. Two are needed per formula unit, so they make \(N_{\mathrm{Al}}/2=\tau N/6\) units. Oxygen ions form oxide at the inner face, where they meet the metal. Three are needed per formula unit, so they make \(N_{\mathrm{O}}/3=(1-\tau)N/6\) units. The total is

\[
\frac{\tau N}{6}+\frac{(1-\tau)N}{6}=\frac{N}{6}.
\]

The fraction \(\tau\) decides where the new oxide appears, but not how much appears. In the limit \(\tau=0\) all of it forms next to the metal; in the limit \(\tau=1\) all of it forms next to the bath. An atom count for \(\tau=0\), 0.4 and 1 gives the same 34.09 nm after one minute.

**Thickness is not surface position**

The rate found above is the speed at which the two faces of the film move apart. The inner face moves into the metal as aluminium is consumed. Each aluminium atom supplies three electrons, so with the atomic molar mass \(M_{\mathrm{Al}}\) and the metal density \(\rho_{\mathrm{Al}}=2.70\) g/cm³ the metal surface recedes at

\[
v_{\mathrm{m}}=\frac{jM_{\mathrm{Al}}}{3F\rho_{\mathrm{Al}}}
=\frac{(1.0\times10^{-3})(26.98)}{3(96485.3)(2.70)}\ \mathrm{cm/s}
=3.452\times10^{-8}\ \mathrm{cm/s}.
\]

This is 0.345 nm/s. Measured from the original metal surface, the outer face of the oxide therefore rises at

\[
\frac{dh}{dt}-v_{\mathrm{m}}
=0.568-0.345
=0.223\ \mathrm{nm/s}.
\]

A cross-section of the film shows the full thickness. A height step between an anodized region and a masked region shows the smaller rise, provided that the mask has kept the metal beneath it at its original level.

**If the current is not constant**

The same balance holds over each short interval. For a varying current, the thickness added since \(t=0\), not counting any oxide already on the metal, is therefore

\[
h(t)=\frac{M}{6F\rho}\int_0^t j(t')\,dt'.
\]

Thickness follows the total charge, at 1.760 mC/cm² for each nanometre. Doubling the current doubles the rate, but the same charge still gives the same thickness if the efficiency remains complete and the density does not change.

This matters because the supply can be run in two ways. Ionic conduction in a barrier film requires a very high field \(E\), and the current rises steeply with that field. At fixed current and temperature the field stays nearly constant, so the voltage across the film, \(V=Eh\), must rise as the film grows. Take a rough typical field of 8 MV/cm. Then

\[
\frac{dV}{dt}=E\frac{dh}{dt}
=(8.0\times10^6)(5.6814\times10^{-8})\ \mathrm{V/s}
=0.455\ \mathrm{V/s}.
\]

The film gains 1.25 nm for each volt. If the voltage is held fixed instead, the field \(V/h\) falls as \(h\) increases, the current drops, and growth slows. The figure of 0.57 nm/s then applies only while the current is still 1 mA/cm².

Some charge is also needed to set up the field. Starting from zero field, the charge stored per unit area is \(\varepsilon_r\varepsilon_0E\), where \(\varepsilon_r\) is the relative permittivity of the oxide and \(\varepsilon_0\) the permittivity of free space. With a rough \(\varepsilon_r=9\) this is 6.38 µC/cm², which the current supplies in 6.38 ms. The corresponding loss of thickness is 0.0036 nm, negligible beside the 34.09 nm grown in one minute. The loss does not accumulate, because the stored charge depends on \(E\) and not on \(h\): at constant field, a thicker film needs no more of it.

**How far to trust the result for a real film**

The assumptions suit a barrier film grown in a near-neutral bath, such as a borate solution, where the oxide dissolves little. The current density of 1 mA/cm² is a reasonable value for such growth, and the density of 3.1 g/cm³ is typical of amorphous anodic alumina. Changing one quantity at a time, with the others held fixed, gives the following sensitivities:

- A density of 3.0 or 3.2 g/cm³ changes the rate to 0.587 or 0.550 nm/s.
- An electronic leakage of 1 % of the current lowers it to 0.562 nm/s.
- A true area 10 % larger than the nominal area lowers it to 0.516 nm/s, because the same total current is spread over more surface.

Of these assumed changes, the one in area has the largest effect. On a rough or etched surface, the area used to calculate \(j\) therefore deserves attention.

Constant-current growth must also end somewhere. If sparking begins at about 400 V, a rough value that depends on the bath, the voltage ramp above reaches it after about 880 s, when the film is about 500 nm thick. Beyond that point, part of the current goes into breakdown and the assumption of complete efficiency no longer holds.

Heating is a smaller concern here. At 100 V the electrical power is \((1.0\times10^{-3})(100)=0.10\) W/cm². Suppose that all of it becomes heat and leaves through the liquid. With a rough heat-transfer coefficient of 1000 W/(m² K) for a stirred bath, the surface is about 1.0 K warmer than the bath. The temperature difference across the film itself is at most \(1.3\times10^{-4}\) K for a thermal conductivity of 1.0 W/(m K). These figures are for 100 V. At 400 V and the same current the power is four times as large, and the surface would be about 4 K warmer than the bath. Temperature does not appear in the charge balance. A small rise changes the field needed to drive the current, but not the oxide made per unit charge, as long as the efficiency stays complete.

**The case in which complete efficiency fails**

In acids such as sulfuric, oxalic or phosphoric acid, alumina can grow as a porous film, and a substantial part of the aluminium goes into solution. A simple model shows the size of the effect. Let all the Al³⁺ ions that cross the film be lost to the bath, so that only the inward-moving O²⁻ ions make oxide. From the ion count above, the number of formula units retained is

\[
\frac{N_{\mathrm{O}}}{3}=\frac{(1-\tau)N}{6}.
\]

Complete efficiency would give \(N/6\), so the efficiency is

\[
\eta=\frac{(1-\tau)N/6}{N/6}=1-\tau.
\]

With a rough \(\tau=0.4\), it is 0.6.

The pores work in the opposite direction, because a given volume of solid oxide reaches a greater height when part of the layer is empty. If pores occupy a fraction \(P\) of the layer, a height \(H\) contains a solid volume \((1-P)H\) per unit area. This volume grows at \(\eta\) times the compact rate, so

\[
(1-P)\frac{dH}{dt}=(1-\tau)\frac{jM}{6F\rho}
\quad\Rightarrow\quad
\frac{dH}{dt}=\frac{1-\tau}{1-P}\,\frac{jM}{6F\rho}.
\]

Here \(j\) is the current per unit of overall film area, \(P\) is constant, and the acid is assumed not to dissolve the pore walls afterwards. For a rough \(P=0.1\),

\[
\frac{dH}{dt}=\frac{0.6}{0.9}(0.5681)=0.379\ \mathrm{nm/s}.
\]

In this model the porous film gains height at two thirds of the compact rate. The metal still recedes at 0.345 nm/s, because every aluminium atom that leaves it gives up three electrons, whether the ion ends in the oxide or in the bath. Electronic leakage is different: it carries current without consuming metal, so it lowers both the growth rate and the recession rate.

For your exercise, complete efficiency and a compact film are the right reading, and the answer is 0.57 nm/s. The numerical output below lists the values to more digits.

## Values computed for the example and the checks

```
electrons per Al2O3 from balancing: 6
H2O used and H+ made per Al2O3: 3 and 6
current density: 1.0 mA/cm2
film density: 3.1 g/cm3
molar mass of Al2O3: 101.96 g/mol
Faraday constant: 96485.3 C/mol
growth time: 60 s
charge passed: 0.060 C/cm2
oxide formed: 1.0364e-07 mol/cm2
oxide mass: 10.57 ug/cm2
film thickness grown: 34.09 nm
GROWTH RATE: 0.5681 nm/s
growth rate converted: 34.1 nm/min
charge per nm of film: 1.760 mC/cm2
aluminium density: 2.70 g/cm3
metal recession, molar formula: 0.3452 nm/s
metal recession, lattice count: 0.3455 nm/s
rise of outer surface: 0.2229 nm/s
rough growth field: 8.0 MV/cm
film thickness per volt: 1.25 nm/V
voltage ramp: 0.455 V/s
rough sparking voltage: 400 V
time to sparking: 880 s
thickness at sparking: 500 nm
rough relative permittivity: 9
charge stored by the field: 6.38 uC/cm2
time to supply stored charge: 6.38 ms
thickness lost to stored charge: 0.0036 nm
rate at density 3.0 g/cm3: 0.587 nm/s
rate at density 3.2 g/cm3: 0.550 nm/s
rate with 1 % leakage: 0.562 nm/s
rate with 10 % extra true area: 0.516 nm/s
heating at 100 V: 0.10 W/cm2
rough film heat conductivity: 1.0 W/(m K)
rise across film, at most: 1.3e-04 K
rough liquid heat transfer: 1000 W/(m2 K)
rise across liquid layer: 1.0 K
porous film, rough Al3+ current share: 0.4
porous film, efficiency if Al3+ is lost: 0.6
porous film, rough pore fraction: 0.1
porous film, height rate: 0.379 nm/s
```
